# Choosing vertices, time step and normals for an electromigrating void contour: test program

```python
# RESULT UNDER TEST
# An insulating void in a 2D conductor obeys v_n = d2/ds2 (kappa + chi*Phi).
# Its area is constant, and a circle of unit radius drifts at speed 2*chi.
# Scaled units: length a (void radius), potential E*a (E = far field along +x),
# time a^4 kT/(D_s delta Omega gamma), chi = |Z*| e E a^2/(Omega gamma).
# kappa: curvature (positive for a circle); Phi: potential on the void surface;
# v_n: normal velocity, positive when the void advances into the metal.
# A contour is a counterclockwise array of complex vertices z = x + i y.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import expm


def vertex_normals(z):
    """Outward normal times local length; also the gradient of polygon area."""
    return -0.5j * (np.roll(z, -1) - np.roll(z, 1))


def area(z):
    p = z - z.mean()
    return 0.5 * np.sum(np.imag(np.conj(p) * np.roll(p, -1)))


def centroid(z):
    p = z - z.mean()
    q = np.roll(p, -1)
    cross = np.imag(np.conj(p) * q)
    return z.mean() + np.sum((p + q) * cross) / (3 * np.sum(cross))


def perimeter(z):
    return np.sum(np.abs(np.roll(z, -1) - z))


def stiffness(z):
    """Matrix of minus the second arc-length derivative, linear elements."""
    n = len(z)
    inverse = 1 / np.abs(np.roll(z, -1) - z)
    here = np.arange(n)
    following = (here + 1) % n
    s = np.diag(inverse + np.roll(inverse, 1))
    s[here, following] -= inverse
    s[following, here] -= inverse
    return s


def surface_potential(z, width=None):
    """Boundary integral equation; width = distance of insulating side walls."""
    d = z[None, :] - z[:, None]
    np.fill_diagonal(d, 1.0)
    if width is None:
        g = 1 / d
    else:
        g = (np.pi / width) / np.tanh(np.pi * d / width)
    kernel = -np.real(vertex_normals(z)[None, :] * g) / (2 * np.pi)
    np.fill_diagonal(kernel, 0.0)
    np.fill_diagonal(kernel, -0.5 - kernel.sum(axis=1))
    return np.linalg.solve(0.5 * np.eye(len(z)) - kernel, -z.real)


def advance(z, tau, chi, sweeps=12):
    """One semi-implicit step; sweeps=1 keeps the normals of the old contour."""
    n = len(z)
    s = stiffness(z)
    drive = np.zeros(n)
    if chi != 0:
        drive = -tau * chi * (s @ surface_potential(z))
    centred = z - z.mean()
    rhs = np.concatenate([drive, s @ centred.real, s @ centred.imag])
    m = np.zeros((3 * n, 3 * n))
    m[:n, 2*n:] = tau * s
    m[n:2*n, :n] = -s
    m[2*n:, n:2*n] = -s
    k = np.arange(n)
    move = np.zeros(n, dtype=complex)
    for _ in range(sweeps):
        w = vertex_normals(z + 0.5 * move)
        m[k, k] = w.real
        m[k, n + k] = w.imag
        m[n + k, 2*n + k] = w.real
        m[2*n + k, 2*n + k] = w.imag
        u = np.linalg.solve(m, rhs)
        new = u[:n] + 1j * u[n:2*n]
        change = np.max(np.abs(new - move))
        move = new
        if change < 1e-11:
            break
    return z + move


def circle(n):
    return np.exp(2j * np.pi * np.arange(n) / n)


def ellipse(p, q, n):
    """Vertices at equal arc length on an ellipse with semi-axes p (x), q (y)."""
    t = np.linspace(0, 2 * np.pi, 20001)
    s = cumulative_trapezoid(np.hypot(p*np.sin(t), q*np.cos(t)), t, initial=0)
    t = np.interp(s[-1] * np.arange(n) / n, s, t)
    return p * np.cos(t) + 1j * q * np.sin(t)


def instant_drift(z, chi, width=None):
    """Centroid speed from the electric drive alone."""
    flow = stiffness(z) @ surface_potential(z, width)
    return -chi * np.dot(z.real, flow) / area(z)


def polygon_speed(chi, n):
    """Derived drift speed of a regular n-gon of unit circumradius."""
    h = 2 * np.pi / n
    return chi / ((1 - np.sin(h) / (2 * h)) * np.cos(h / 2))


# ---- rough typical inputs: wide copper line in an accelerated test ----
T = 573.0              # K
j = 3.0e6              # A/cm2
rho = 4.0e-6           # ohm cm
Z = 5.0                # magnitude of the (negative) effective charge
a = 200.0              # nm, void radius
line_width = 3000.0    # nm
thickness = 300.0      # nm
omega = 0.0118         # nm3
gamma_si = 1.7         # J/m2
D0, barrier = 0.1, 0.9     # cm2/s, eV
kT = const.k * T / const.e
delta = omega ** (1 / 3)
gamma = gamma_si / const.e * 1e-18          # eV/nm2
field = j * rho                             # V/cm
force = Z * field * 1e-7                    # eV/nm
Ds = D0 * np.exp(-barrier / kT)             # cm2/s
mobility = Ds * 1e14 * delta / kT           # nm3/(eV s)
chi = force * a**2 / (omega * gamma)
time_unit = a**4 / (mobility * omega * gamma)   # s
V_circle = 2 * mobility * force / a             # nm/s
print(f"temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"current density {j/1e6:.1f} MA/cm2, resistivity {rho*1e6:.1f} uohm cm")
print(f"far field {field:.2f} V/cm, effective charge {-Z:.1f} e")
print(f"void radius {a:.0f} nm, line width {line_width:.0f} nm")
print(f"film thickness {thickness:.0f} nm")
print(f"atomic volume {omega:.4f} nm3, layer thickness {delta:.4f} nm")
print(f"surface energy {gamma_si:.2f} J/m2 = {gamma:.3f} eV/nm2")
print(f"D0 {D0:.2f} cm2/s, barrier {barrier:.2f} eV, D_s {Ds:.3e} cm2/s")
print(f"chi {chi:.4f}, time unit {time_unit/3600:.3f} h")
print(f"analytic circle drift {V_circle:.5f} nm/s = {V_circle*3600:.2f} nm/h")

# ---- boundary integral against the known potential of an ellipse ----
p, q = np.sqrt(1.5), 1 / np.sqrt(1.5)
errors = []
for n in (64, 128):
    z = ellipse(p, q, n)
    exact = -(1 + q / p) * z.real
    errors.append(np.max(np.abs(surface_potential(z) - exact)))
print(f"ellipse potential error N=64 {errors[0]:.2e}, N=128 {errors[1]:.2e}")
assert errors[1] < 5e-3 and 3.4 < errors[0] / errors[1] < 4.6
arc = quad(lambda t: (p*np.sin(t))**2 / np.hypot(p*np.sin(t), q*np.cos(t)),
           0, 2 * np.pi)[0]
V_ellipse = chi * (1 + q / p) * arc / (np.pi * p * q)
V_numeric = instant_drift(ellipse(p, q, 128), chi)
print(f"ellipse initial drift: integral {V_ellipse:.4f}, scheme {V_numeric:.4f}")
assert abs(V_numeric / V_ellipse - 1) < 3e-3

# ---- drift of regular polygons by time stepping, large steps ----
gaps = []
for n in (16, 32, 64):
    z = circle(n)
    start = centroid(z)
    for _ in range(20):
        z = advance(z, 0.01, chi)
    speed = (centroid(z) - start).real / 0.2
    assert abs(speed - polygon_speed(chi, n)) < 1e-8
    gaps.append(1 - speed / (2 * chi))
    print(f"polygon N={n}: speed {speed:.6f}, deficit from 2chi {gaps[-1]:.3e}")
assert 3.7 < gaps[1] / gaps[2] < 4.3
assert abs(gaps[2] / ((2 * np.pi / 64)**2 / 24) - 1) < 0.05
print(f"2 chi = {2*chi:.6f}")

# ---- perimeter never grows without current, for any step ----
angle = 2 * np.pi * np.arange(64) / 64
for tau in (1e-3, 1e-1, 1.0):
    z = (1 + 0.3 * np.cos(3 * angle)) * np.exp(1j * angle)
    first = perimeter(z)
    for _ in range(5):
        before = perimeter(z)
        z = advance(z, tau, 0.0, sweeps=1)
        assert perimeter(z) <= before + 1e-9
    print(f"no current, step {tau:g}: perimeter {first:.4f} -> {perimeter(z):.4f}")

# ---- step limit of an explicit scheme ----
N = 64
limit = (2 * np.pi / N)**4 / 8
sign = (-1.0) ** np.arange(N)
growth = []
for factor in (0.9, 1.1):
    z = circle(N) * (1 + 1e-8 * sign)
    for _ in range(60):
        w, s = vertex_normals(z), stiffness(z)
        kappa = np.real(np.conj(w) * (s @ z)) / np.abs(w)**2
        z = z - factor * limit * (s @ kappa) * w / np.abs(w)**2
    growth.append(abs(np.mean(sign * np.abs(z))) / 1e-8)
print(f"explicit step limit {limit:.3e} (N={N})")
print(f"sawtooth factor at 0.9 limit {growth[0]:.1e}, at 1.1 {growth[1]:.1e}")
assert growth[0] < 0.1 and growth[1] > 10


# ---- linear modes of a nearly circular void ----
def modal_matrix(strength, count):
    m = np.arange(2, count + 2)
    matrix = np.diag(-(m**2 * (m**2 - 1.0)))
    couple = strength * m * (m - 2.0)
    return matrix + np.diag(couple[1:], -1) - np.diag(couple[:-1], 1)


chi_test, eps, tau, steps = 6.0, 1e-3, 2.5e-4, 200
angle = 2 * np.pi * np.arange(96) / 96
z = (1 + eps * np.cos(2 * angle)) * np.exp(1j * angle)
for _ in range(steps):
    z = advance(z, tau, chi_test)
r = z - centroid(z)
dtheta = np.angle(np.roll(r, -1) / np.roll(r, 1)) / 2
bump = np.abs(r) - np.sum(np.abs(r) * dtheta) / (2 * np.pi)
simulated = np.array([np.sum(bump * np.cos(k * np.angle(r)) * dtheta)
                      for k in (2, 3, 4)]) / (np.pi * eps)
linear = expm(modal_matrix(chi_test, 12) * tau * steps)[:3, 0]
print(f"mode test: chi {chi_test:.1f}, time {tau*steps:.3f}, start a2 = 1")
print("modes 2,3,4 evolved:", " ".join(f"{v:.4f}" for v in simulated))
print("modes 2,3,4 linear: ", " ".join(f"{v:.4f}" for v in linear))
assert np.max(np.abs(simulated - linear)) < 0.01
for strength in (1.0, 10.0, 50.0):
    slowest = np.max(np.linalg.eigvals(modal_matrix(strength, 40)).real)
    assert abs(slowest + 12) < 1e-4
print(f"slowest modal rate at chi {strength:.0f}: {slowest:.4f}")

# ---- worked example: ellipse relaxing to a drifting circle ----
tau, steps = 2e-3, 500
print(f"example: N={N}, step {tau:g}, end time {tau*steps:.1f}, aspect {p/q:.2f}")
z = ellipse(p, q, N)
area_start = area(z)
worst = 0.0
for i in range(1, steps + 1):
    old = centroid(z)
    z = advance(z, tau, chi)
    speed = (centroid(z) - old).real / tau
    worst = max(worst, abs(area(z) / area_start - 1))
    if i in (1, 25, 50, 100, 500):
        aspect = np.ptp(z.real) / np.ptp(z.imag)
        print(f"t={i*tau:.3f}: speed {speed:.5f}, aspect {aspect:.4f}, "
              f"perimeter {perimeter(z):.4f}")
frozen = ellipse(p, q, N)
for _ in range(steps):
    frozen = advance(frozen, tau, chi, sweeps=1)
frozen_error = area(frozen) / area_start - 1
print(f"largest relative area change, midpoint normals {worst:.1e}")
print(f"final relative area change, frozen normals {frozen_error:.2e}")
assert worst < 1e-9 and abs(frozen_error) > 1e3 * worst
radius = np.sqrt(area_start / (0.5 * N * np.sin(2 * np.pi / N)))
assert abs(speed * radius / polygon_speed(chi, N) - 1) < 1e-4
V_sim = speed * a / time_unit
print(f"final drift {V_sim*3600:.2f} nm/h, ratio to analytic {V_sim/V_circle:.5f}")
assert abs(V_sim / V_circle - 1) < 2e-3

# ---- first-order convergence in the time step ----
travel = []
for dt in (4e-3, 2e-3, 1e-3):
    z = ellipse(p, q, N)
    start = centroid(z)
    for _ in range(round(0.1 / dt)):
        z = advance(z, dt, chi)
    travel.append((centroid(z) - start).real)
order_ratio = (travel[0] - travel[1]) / (travel[1] - travel[2])
print("travel to t=0.1, steps 4e-3 2e-3 1e-3:",
      " ".join(f"{v:.6f}" for v in travel))
print(f"ratio of successive differences {order_ratio:.3f}")
assert 1.6 < order_ratio < 2.5

# ---- sizes of neglected effects (rough inputs) ----
walls = line_width / a
wall_factor = instant_drift(circle(128), 1.0, walls) / instant_drift(circle(128), 1.0)
dipole = 1 / (1 - np.pi**2 / (3 * walls**2))
assert abs(wall_factor - dipole) < 2e-4
print(f"side walls: drift factor {wall_factor:.5f}, dipole formula {dipole:.5f}")
oxide, k_oxide = 1.0e-6, 1.2           # m, W/(m K)
heating = (j*1e4)**2 * (rho*1e-2) * thickness*1e-9 * oxide / k_oxide
faster = np.exp(barrier / kT * heating / (T + heating)) - 1
print(f"oxide below line {oxide*1e6:.1f} um, conductivity {k_oxide:.1f} W/(m K)")
print(f"Joule heating, heat flowing straight down: {heating:.1f} K, raises D_s by {100*faster:.0f} %")
spread = 0.05                          # eV, barrier difference between facets
print(f"facet barrier spread {spread:.2f} eV: D_s factor {np.exp(spread/kT):.2f}")
barrier_interface = 1.0                # eV, same prefactor and layer thickness
D_line = D0 * 1e14 * np.exp(-barrier_interface / kT) * delta / thickness
v_line = D_line * force / kT
gain = v_line * line_width * (a / V_circle) / (np.pi * a**2)
print(f"interface barrier {barrier_interface:.2f} eV, flux of full line width leaves void, none enters:")
print(f"  area growth per radius travelled {100*gain:.0f} %")
stress, modulus = 1.0e8, 1.2e11        # Pa
elastic = stress**2 * a * 1e-9 / (modulus * gamma_si)
print(f"stress {stress/1e6:.0f} MPa, modulus {modulus/1e9:.0f} GPa: "
      f"elastic/surface energy {elastic:.4f}")
free_path = 20.0                       # nm
print(f"electron mean free path {free_path:.0f} nm, over radius {free_path/a:.2f}")
pinch = 2 * thickness / (2 * np.pi * a)
print(f"longest wall ripple over pinching wavelength {pinch:.3f}")
assert pinch < 1
print("every check passed")
```

Output:

```
temperature 573 K, kT 0.04938 eV
current density 3.0 MA/cm2, resistivity 4.0 uohm cm
far field 12.00 V/cm, effective charge -5.0 e
void radius 200 nm, line width 3000 nm
film thickness 300 nm
atomic volume 0.0118 nm3, layer thickness 0.2277 nm
surface energy 1.70 J/m2 = 10.611 eV/nm2
D0 0.10 cm2/s, barrier 0.90 eV, D_s 1.214e-09 cm2/s
chi 1.9169, time unit 6.343 h
analytic circle drift 0.03358 nm/s = 120.88 nm/h
ellipse potential error N=64 2.46e-03, N=128 6.15e-04
ellipse initial drift: integral 4.2666, scheme 4.2665
polygon N=16: speed 3.811616, deficit from 2chi 5.766e-03
polygon N=32: speed 3.827725, deficit from 2chi 1.565e-03
polygon N=64: speed 3.832193, deficit from 2chi 3.990e-04
2 chi = 3.833723
no current, step 0.001: perimeter 7.4143 -> 7.0421
no current, step 0.1: perimeter 7.4143 -> 6.2259
no current, step 1: perimeter 7.4143 -> 6.0713
explicit step limit 1.161e-05 (N=64)
sawtooth factor at 0.9 limit 2.6e-06, at 1.1 8.7e+04
mode test: chi 6.0, time 0.050, start a2 = 1
modes 2,3,4 evolved: 0.5496 0.1503 0.0305
modes 2,3,4 linear:  0.5488 0.1491 0.0300
slowest modal rate at chi 50: -12.0000
example: N=64, step 0.002, end time 1.0, aspect 1.50
t=0.002: speed 4.24768, aspect 1.4847, perimeter 6.4637
t=0.050: speed 4.04056, aspect 1.2604, perimeter 6.3441
t=0.100: speed 3.95112, aspect 1.1377, perimeter 6.3004
t=0.200: speed 3.86971, aspect 1.0402, perimeter 6.2822
t=1.000: speed 3.83232, aspect 1.0000, perimeter 6.2803
largest relative area change, midpoint normals 4.2e-14
final relative area change, frozen normals -4.12e-04
final drift 120.83 nm/h, ratio to analytic 0.99963
travel to t=0.1, steps 4e-3 2e-3 1e-3: 0.405468 0.405576 0.405630
ratio of successive differences 1.986
side walls: drift factor 1.01483, dipole formula 1.01484
oxide below line 1.0 um, conductivity 1.2 W/(m K)
Joule heating, heat flowing straight down: 9.0 K, raises D_s by 33 %
facet barrier spread 0.05 eV: D_s factor 2.75
interface barrier 1.00 eV, flux of full line width leaves void, none enters:
  area growth per radius travelled 21 %
stress 100 MPa, modulus 120 GPa: elastic/surface energy 0.0098
electron mean free path 20 nm, over radius 0.10
longest wall ripple over pinching wavelength 0.477
every check passed
```
